# The broadening setting in fitting barrier diffusivity from copper depth profiles: a program that tests the result

```python
"""
Result under test: a copper depth profile blurred by an instrument equals
  S(z) = (1-kappa) G(z) + kappa * integral_0^inf 2/sqrt(pi) exp(-u^2) G(z-ell*u) du
and fitting S to counts recovers the barrier diffusivity D, while fitting an
erfc to the raw tail gives a biased D.
Symbols: z depth (angstrom), G edge response of an unannealed sample,
kappa copper concentration at the barrier face relative to the film,
ell = 2 sqrt(D t), t anneal time (s), sigma Gaussian blur width,
lam exponential mixing length (angstrom), D in angstrom^2/s.
Simulated data come from finite-difference diffusion and direct blurring.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.special import erf, erfcx, log_ndtr, ndtr

# ---------------------------------------------------------------- inputs
SIGMA, LAM, KAPPA = 15.0, 20.0, 0.05
TIME, PLATEAU = 7200.0, 1.0e6
D0, EA = 1.0e13, 1.7
TEMPS = np.array([600.0, 615.0, 630.0, 645.0])
OFFSETS = np.array([3.0, -2.0, 1.0, -4.0])
THICK = 600
K_EV = const.k / const.e
INV_KT = 1.0 / (K_EV * TEMPS)
D_TRUE = D0 * np.exp(-EA * INV_KT)
DEPTH = np.arange(-80.0, 241.0, 4.0)

nodes, weights = np.polynomial.legendre.leggauss(64)
U = 2.5 * (nodes + 1.0)
W = weights * np.exp(-U**2)
W /= W.sum()


def mixing_term(z, sigma, lam):
    return np.exp(sigma**2 / (2 * lam**2) - z / lam
                  + log_ndtr(z / sigma - sigma / lam))


def kernel(z, sigma=SIGMA, lam=LAM):
    return mixing_term(z, sigma, lam) / lam


def edge(z, sigma=SIGMA, lam=LAM):
    return ndtr(-z / sigma) + mixing_term(z, sigma, lam)


def barrier_part(z, ell, sigma=SIGMA, lam=LAM):
    return edge(z[:, None] - ell * U[None, :], sigma, lam) @ W


def forward(z, diff, kappa, sigma=SIGMA, lam=LAM):
    ell = 2 * np.sqrt(diff * TIME)
    return ((1 - kappa) * edge(z, sigma, lam)
            + kappa * barrier_part(z, ell, sigma, lam))


# ------------------------------------- independent simulation of the profile
diagonal = -2.0 * np.ones(THICK)
diagonal[-1] = -1.0                     # blocking back face
rates, modes = eigh_tridiagonal(diagonal, np.ones(THICK - 1))
mode_sums = modes.sum(axis=0)
X_FILM = np.arange(-600.0, 1.0)
X_BARRIER = np.arange(0.0, THICK + 1.0)


def direct_signal(z, diff):
    """Diffuse on a 1 angstrom grid, then blur by Simpson quadrature."""
    decay = modes @ (np.exp(rates * diff * TIME) * mode_sums)
    conc = np.concatenate(([KAPPA], KAPPA * (1 - decay)))
    film = simpson(kernel(z[:, None] - X_FILM), x=X_FILM, axis=1)
    barrier = simpson(conc * kernel(z[:, None] - X_BARRIER),
                      x=X_BARRIER, axis=1)
    return film + barrier


# kernel closed form against the convolution that defines it
for point in (-20.0, 10.0, 60.0):
    value = quad(lambda g: np.exp(-g**2 / (2 * SIGMA**2))
                 / (SIGMA * np.sqrt(2 * np.pi))
                 * np.exp(-(point - g) / LAM) / LAM,
                 -10 * SIGMA, min(point, 10 * SIGMA), epsabs=1e-13)[0]
    assert abs(value - kernel(point)) < 1e-9

# edge-response mixture against diffusion plus direct blurring
model_error = max(np.max(np.abs(direct_signal(DEPTH, d)
                                - forward(DEPTH, d, KAPPA))) for d in D_TRUE)
assert model_error < 1e-5

# amplitude of the deep exponential tail, coldest anneal
dt_cold = D_TRUE[0] * TIME
amp_formula = np.exp(SIGMA**2 / (2 * LAM**2)) * (
    1 - KAPPA + KAPPA * np.exp(dt_cold / LAM**2)
    * (1 + erf(np.sqrt(dt_cold) / LAM)))
deep = np.array([260.0, 280.0])
amp_direct = direct_signal(deep, D_TRUE[0]) * np.exp(deep / LAM)
assert np.allclose(amp_direct, amp_formula, rtol=1e-3)

# turnover depth of the barrier part, hottest anneal
onset = (2 * D_TRUE * TIME + SIGMA**2) / LAM
spread_hot = np.sqrt(2 * D_TRUE[-1] * TIME + SIGMA**2)
ell_true = 2 * np.sqrt(D_TRUE * TIME)


def scaled_slope(z):
    pair = barrier_part(np.array([z - 0.5, z + 0.5]), ell_true[-1])
    return -LAM * np.log(pair[1] / pair[0])


slope_before = scaled_slope(onset[-1] - 2 * spread_hot)
slope_after = scaled_slope(onset[-1] + 3 * spread_hot)
assert slope_before < 0.7 and abs(slope_after - 1) < 0.01


# ------------------------------------------------------ raw-tail fitting
def raw_tail_fit(z, signal):
    """Least-squares fit of ln[A erfc(z/ell)] to ln(signal); returns D."""
    log_signal = np.log(signal)

    def misfit(log_ell):
        s = z / np.exp(log_ell)
        return np.var(log_signal - np.log(erfcx(s)) + s**2)

    best = minimize_scalar(misfit, bounds=(np.log(10.0), np.log(2000.0)),
                           method="bounded", options={"xatol": 1e-9})
    return np.exp(2 * best.x) / (4 * TIME)


def phantom(z):
    s = brentq(lambda q: 2 * q / np.sqrt(np.pi) / erfcx(q) - z / LAM,
               1e-6, 100.0)
    return z**2 / (4 * TIME * s**2)


narrow = np.arange(140.0, 161.0)
phantom_fit = raw_tail_fit(narrow, edge(narrow))
phantom_root = phantom(150.0)
assert abs(phantom_fit / phantom_root - 1) < 0.01
far = 50 * LAM
assert abs(phantom(far) / (far * LAM / (2 * TIME * (1 - LAM / far))) - 1) < 2e-3

window = np.arange(60.0, 161.0, 4.0)
window_deep = window + 40.0
phantom_near = raw_tail_fit(window, edge(window))
phantom_deep = raw_tail_fit(window_deep, edge(window_deep))
assert phantom_deep > phantom_near > 2 * D_TRUE[0]


# ------------------------------------- information carried by short diffusion
def log_d_error(ell, offset_free):
    start = np.array([np.log(ell**2 / (4 * TIME)), np.log(KAPPA), 0.0, 0.0])

    def root_counts(p):
        return 2 * np.sqrt(PLATEAU * np.exp(p[3])
                           * forward(DEPTH - p[2], np.exp(p[0]), np.exp(p[1])))

    step = 1e-3
    columns = []
    for j in range(4):
        shift = np.zeros(4)
        shift[j] = step
        columns.append((root_counts(start + shift)
                        - root_counts(start - shift)) / (2 * step))
    others = [1, 2, 3] if offset_free else [1, 3]
    basis = np.array([columns[j] / np.linalg.norm(columns[j])
                      for j in others]).T
    coef = np.linalg.lstsq(basis, columns[0], rcond=None)[0]
    return 1 / np.linalg.norm(columns[0] - basis @ coef)


power_fixed = np.log2(log_d_error(0.5, False) / log_d_error(1.0, False))
power_free = np.log2(log_d_error(0.5, True) / log_d_error(1.0, True))
assert abs(power_fixed - 2) < 0.15 and abs(power_free - 3) < 0.15

# ------------------------------------------------------ simulated counts
rng = np.random.default_rng(12345)
means = [PLATEAU * simpson(kernel(DEPTH[:, None] - X_FILM), x=X_FILM, axis=1)]
means += [PLATEAU * direct_signal(DEPTH - off, d)
          for off, d in zip(OFFSETS, D_TRUE)]
counts = [rng.poisson(m) for m in means]
data = [2 * np.sqrt(n + 0.375) for n in counts]
clean = [2 * np.sqrt(m + 0.125) for m in means]


def reference_root(p):
    mean = np.exp(p[3]) * edge(DEPTH - p[2], np.exp(p[0]), np.exp(p[1]))
    return 2 * np.sqrt(mean + 0.125)


def anneal_root(p, shape):
    mean = np.exp(p[3]) * forward(DEPTH - p[2], np.exp(p[0]), np.exp(p[1]),
                                  np.exp(shape[0]), np.exp(shape[1]))
    return 2 * np.sqrt(mean + 0.125)


def joint_residual(p, observed):
    parts = [observed[0] - reference_root(p[:4])]
    for i in range(len(TEMPS)):
        parts.append(observed[i + 1]
                     - anneal_root(p[4 + 4 * i:8 + 4 * i], p[:2]))
    return np.concatenate(parts)


log_n = np.log(PLATEAU)
low_ref = [np.log(3.0), np.log(3.0), -30.0, log_n - 1]
high_ref = [np.log(60.0), np.log(80.0), 30.0, log_n + 1]
low_ann = [np.log(1e-3), np.log(1e-4), -30.0, log_n - 1]
high_ann = [np.log(1e2), np.log(0.9), 30.0, log_n + 1]
options = dict(x_scale="jac", ftol=1e-11, xtol=1e-10, gtol=1e-10, max_nfev=60)

ref_fit = least_squares(lambda p: data[0] - reference_root(p),
                        [np.log(10.0), np.log(30.0), 0.0,
                         np.log(counts[0][0])],
                        bounds=(low_ref, high_ref), **options)
start = list(ref_fit.x)
for i in range(len(TEMPS)):
    trials = [least_squares(
        lambda p: data[i + 1] - anneal_root(p, ref_fit.x[:2]),
        [np.log(guess), np.log(0.03), 0.0, np.log(counts[i + 1][0])],
        bounds=(low_ann, high_ann), **options) for guess in (0.05, 0.2, 0.8)]
    start += list(min(trials, key=lambda r: r.cost).x)

bounds = (low_ref + low_ann * len(TEMPS), high_ref + high_ann * len(TEMPS))
fit = least_squares(joint_residual, start, args=(data,), bounds=bounds,
                    **options)
covariance = np.linalg.inv(fit.jac.T @ fit.jac)
index_d = 4 + 4 * np.arange(len(TEMPS))
log_d_fit = fit.x[index_d]
log_d_std = np.sqrt(np.diag(covariance))[index_d]
kappa_fit = np.exp(fit.x[index_d + 1])
dof = fit.fun.size - fit.x.size
chi2_dof = 2 * fit.cost / dof

truth = [np.log(SIGMA), np.log(LAM), 0.0, log_n]
for d, off in zip(D_TRUE, OFFSETS):
    truth += [np.log(d), np.log(KAPPA), off, log_n]
truth = np.array(truth)
excess = np.sum(joint_residual(truth, data)**2) - 2 * fit.cost
pulls = (log_d_fit - np.log(D_TRUE)) / log_d_std
assert np.all(np.abs(pulls) < 4)
assert 0.7 < chi2_dof < 1.3
assert 0 < excess < 50            # chi-square with 20 degrees of freedom

# noise-free data: the fit must return the true D closely
clean_fit = least_squares(joint_residual, fit.x, args=(clean,), bounds=bounds,
                          **options)
clean_error = np.max(np.abs(np.exp(clean_fit.x[index_d]) / D_TRUE - 1))
assert clean_error < 0.02

# raw-tail fit, given the true interface position
raw_noisy, raw_clean = [], []
for i in range(len(TEMPS)):
    relative = DEPTH - OFFSETS[i]
    keep = (relative >= 60) & (relative <= 160)
    raw_noisy.append(raw_tail_fit(relative[keep], counts[i + 1][keep]))
    raw_clean.append(raw_tail_fit(relative[keep], means[i + 1][keep]))
raw_noisy, raw_clean = np.array(raw_noisy), np.array(raw_clean)
assert raw_clean[0] > 2 * D_TRUE[0] and raw_clean[-1] < D_TRUE[-1]

# activation energies
design = np.column_stack([np.ones(len(TEMPS)), -INV_KT])
weight = np.linalg.inv(covariance[np.ix_(index_d, index_d)])
line_cov = np.linalg.inv(design.T @ weight @ design)
ea_fit = (line_cov @ design.T @ weight @ log_d_fit)[1]
ea_std = np.sqrt(line_cov[1, 1])
ea_raw = -np.polyfit(INV_KT, np.log(raw_noisy), 1)[0]
ea_raw_clean = -np.polyfit(INV_KT, np.log(raw_clean), 1)[0]
assert abs(ea_fit - EA) < 4 * ea_std
assert ea_raw_clean < EA - 0.5 and ea_raw < EA - 0.5

# ---------------------------------------------------------------- output
print(f"Gaussian width sigma = {SIGMA:.1f} angstrom")
print(f"mixing length lambda = {LAM:.1f} angstrom")
print(f"interface ratio kappa = {KAPPA:.3f}")
print(f"anneal time = {TIME:.0f} s; film plateau = {PLATEAU:.0f} counts")
print(f"prefactor D0 = {D0:.1e} angstrom^2/s; true Ea = {EA:.2f} eV")
print(f"barrier thickness in simulation = {THICK} angstrom")
print(f"depth points = {DEPTH.size}, from {DEPTH[0]:.0f} to {DEPTH[-1]:.0f}"
      f" angstrom, step {DEPTH[1] - DEPTH[0]:.0f} angstrom")
print(f"max forward-model difference (film = 1): {model_error:.1e}")
print(f"cold tail amplitude: formula {amp_formula:.5f},"
      f" direct {amp_direct[0]:.5f}")
print(f"hot barrier part (truncated integral), lambda*slope: {slope_before:.3f} at"
      f" {onset[-1] - 2 * spread_hot:.0f} angstrom, {slope_after:.4f} at"
      f" {onset[-1] + 3 * spread_hot:.0f} angstrom")
print(f"error exponent in 1/ell: offset known {power_fixed:.3f},"
      f" offset free {power_free:.3f}")
for i, temp in enumerate(TEMPS):
    print(f"{temp:.0f} K: kT = {K_EV * temp:.5f} eV, offset ="
          f" {OFFSETS[i]:.0f} angstrom, ell = {ell_true[i]:.1f} angstrom,"
          f" turnover = {onset[i]:.1f} angstrom")
    print(f"  D true = {D_TRUE[i]:.4f}, forward fit ="
          f" {np.exp(log_d_fit[i]):.4f} angstrom^2/s")
    print(f"  std of ln D = {log_d_std[i]:.4f}, pull = {pulls[i]:.2f},"
          f" fitted kappa = {kappa_fit[i]:.4f}")
    print(f"  raw tail D = {raw_noisy[i]:.4f}, noise-free raw ="
          f" {raw_clean[i]:.4f} angstrom^2/s,"
          f" noise-free raw/true = {raw_clean[i] / D_TRUE[i]:.3f}")
print(f"fitted sigma = {np.exp(fit.x[0]):.3f} angstrom,"
      f" lambda = {np.exp(fit.x[1]):.3f} angstrom")
print(f"chi-square per degree of freedom = {chi2_dof:.3f} (dof {dof})")
print(f"chi-square excess of true parameters = {excess:.1f}"
      f" ({fit.x.size} parameters)")
print(f"largest relative D error on noise-free data = {clean_error:.1e}")
print(f"phantom D, no anneal, window 60-160 angstrom ="
      f" {phantom_near:.4f} angstrom^2/s")
print(f"phantom D, no anneal, window 100-200 angstrom ="
      f" {phantom_deep:.4f} angstrom^2/s")
print(f"phantom D at 150 angstrom: narrow fit {phantom_fit:.4f},"
      f" slope equation {phantom_root:.4f} angstrom^2/s")
print(f"Ea forward fit = {ea_fit:.3f} +- {ea_std:.3f} eV")
print(f"Ea raw tail = {ea_raw:.3f} eV, noise-free raw = {ea_raw_clean:.3f} eV")
atomic_d = const.hbar / const.m_e * 1e20
print(f"hottest fitted D = {np.exp(log_d_fit[-1]) / atomic_d:.3e}"
      " atomic units (hbar/m_e)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Gaussian width sigma = 15.0 angstrom
mixing length lambda = 20.0 angstrom
interface ratio kappa = 0.050
anneal time = 7200 s; film plateau = 1000000 counts
prefactor D0 = 1.0e+13 angstrom^2/s; true Ea = 1.70 eV
barrier thickness in simulation = 600 angstrom
depth points = 81, from -80 to 240 angstrom, step 4 angstrom
max forward-model difference (film = 1): 1.0e-06
cold tail amplitude: formula 1.57091, direct 1.57105
hot barrier part (truncated integral), lambda*slope: 0.535 at 211 angstrom, 1.0000 at 650 angstrom
error exponent in 1/ell: offset known 2.013, offset free 3.014
600 K: kT = 0.05170 eV, offset = 3 angstrom, ell = 38.9 angstrom, turnover = 49.1 angstrom
  D true = 0.0526, forward fit = 0.0515 angstrom^2/s
  std of ln D = 0.0438, pull = -0.45, fitted kappa = 0.0511
  raw tail D = 0.1795, noise-free raw = 0.1800 angstrom^2/s, noise-free raw/true = 3.425
615 K: kT = 0.05300 eV, offset = -2 angstrom, ell = 58.1 angstrom, turnover = 95.6 angstrom
  D true = 0.1172, forward fit = 0.1176 angstrom^2/s
  std of ln D = 0.0126, pull = 0.25, fitted kappa = 0.0496
  raw tail D = 0.1945, noise-free raw = 0.1948 angstrom^2/s, noise-free raw/true = 1.662
630 K: kT = 0.05429 eV, offset = 1 angstrom, ell = 85.1 angstrom, turnover = 192.4 angstrom
  D true = 0.2515, forward fit = 0.2529 angstrom^2/s
  std of ln D = 0.0050, pull = 1.09, fitted kappa = 0.0496
  raw tail D = 0.2594, noise-free raw = 0.2587 angstrom^2/s, noise-free raw/true = 1.029
645 K: kT = 0.05558 eV, offset = -4 angstrom, ell = 122.5 angstrom, turnover = 386.4 angstrom
  D true = 0.5210, forward fit = 0.5200 angstrom^2/s
  std of ln D = 0.0034, pull = -0.58, fitted kappa = 0.0500
  raw tail D = 0.3862, noise-free raw = 0.3861 angstrom^2/s, noise-free raw/true = 0.741
fitted sigma = 14.985 angstrom, lambda = 20.004 angstrom
chi-square per degree of freedom = 0.964 (dof 385)
chi-square excess of true parameters = 11.5 (20 parameters)
largest relative D error on noise-free data = 6.1e-04
phantom D, no anneal, window 60-160 angstrom = 0.1802 angstrom^2/s
phantom D, no anneal, window 100-200 angstrom = 0.2356 angstrom^2/s
phantom D at 150 angstrom: narrow fit 0.2338, slope equation 0.2337 angstrom^2/s
Ea forward fit = 1.689 +- 0.011 eV
Ea raw tail = 0.571 eV, noise-free raw = 0.568 eV
hottest fitted D = 4.492e-17 atomic units (hbar/m_e)
ALL CHECKS PASSED
```
